# Opposite Leading Energy Errors of Linear Finite Elements and Three-Point Differences: test program

```python
"""
Result under test: for a hard-wall well on a uniform mesh, linear finite
elements (FE, consistent overlap matrix) give energies above the true ones and
three-point differences (FD) give energies below them; the leading errors are
+E*theta^2/12 and -E*theta^2/12.
Symbols: L well width, N intervals, h = L/N, n level number, k = n*pi/L,
theta = k*h, T = hbar^2/(2m), E = T*k^2. Energies in eV, lengths in nm.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq

# Round model parameters, in the rough regime of a thin silicon film
L = 5.0
mass = 0.9
N_example = 20
T0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
T = T0 / mass
kT = sc.k * 300.0 / sc.e


def flat(x):
    return np.zeros_like(x)


def fe_matrices(N, potential=flat):
    """Assemble hat-function integrals element by element by quadrature."""
    h = L / N
    g, gw = np.polynomial.legendre.leggauss(4)
    t, w = (g + 1) / 2, gw * h / 2
    hats = np.array([1 - t, t])
    slopes = np.array([-1.0, 1.0]) / h
    K, M, V = (np.zeros((N + 1, N + 1)) for _ in range(3))
    for e in range(N):
        s = slice(e, e + 2)
        K[s, s] += np.outer(slopes, slopes) * w.sum()
        M[s, s] += (hats * w) @ hats.T
        V[s, s] += (hats * w * potential((e + t) * h)) @ hats.T
    return K, M, V


def fe_levels(N, potential=flat):
    K, M, V = fe_matrices(N, potential)
    i = slice(1, N)
    return eigh(T * K[i, i] + V[i, i], M[i, i], eigvals_only=True)


def fd_levels(N, potential=flat):
    h = L / N
    x = np.arange(1, N) * h
    H = np.diag(2 * T / h**2 + potential(x))
    H -= T / h**2 * (np.eye(N - 1, k=1) + np.eye(N - 1, k=-1))
    return np.linalg.eigvalsh(H)


def sine_basis_levels(potential, size=60):
    """Reference levels and integrals of (psi'')^2 from a sine expansion."""
    g, gw = np.polynomial.legendre.leggauss(400)
    x, w = (g + 1) * L / 2, gw * L / 2
    k = np.arange(1, size + 1) * np.pi / L
    S = np.sqrt(2 / L) * np.sin(np.outer(k, x))
    H = np.diag(T * k**2) + (S * w * potential(x)) @ S.T
    energy, c = np.linalg.eigh(H)
    return energy, (c**2 * k[:, None]**4).sum(axis=0)


def true_level(n):
    return T * (n * np.pi / L)**2


# Dispersion formulas and strict signs against direct diagonalization
N = N_example
h = L / N
levels = np.arange(1, N)
theta = levels * np.pi / N
exact = true_level(levels)
fe, fd = fe_levels(N), fd_levels(N)
fe_formula = 6 * T * (1 - np.cos(theta)) / (h**2 * (2 + np.cos(theta)))
fd_formula = 2 * T * (1 - np.cos(theta)) / h**2
assert np.allclose(fe, fe_formula, rtol=1e-10, atol=0)
assert np.allclose(fd, fd_formula, rtol=1e-10, atol=0)
assert np.all(fe > exact) and np.all(fd < exact)

# Series coefficients and the ingredients of the finite-element sign proof
q = sp.symbols("q", positive=True)
fe_ratio = 6 * (1 - sp.cos(q)) / (q**2 * (2 + sp.cos(q)))
fd_ratio = 2 * (1 - sp.cos(q)) / q**2
fe_series = sp.series(fe_ratio, q, 0, 6).removeO()
fd_series = sp.series(fd_ratio, q, 0, 6).removeO()
assert sp.expand(fe_series - (1 + q**2 / 12 + q**4 / 360)) == 0
assert sp.expand(fd_series - (1 - q**2 / 12 + q**4 / 360)) == 0
gap = 6 * (1 - sp.cos(q)) - q**2 * (2 + sp.cos(q))
third = q * (6 * sp.cos(q) - q * sp.sin(q))
assert sp.expand(sp.diff(gap, q, 3) - third) == 0
assert all(sp.diff(gap, q, j).subs(q, 0) == 0 for j in (1, 2))
assert gap.subs(q, 0) == 0 and gap.subs(q, sp.pi) == 12 - sp.pi**2
assert sp.diff(gap, q).subs(q, sp.pi) < 0
assert sp.diff(gap, q, 2).subs(q, sp.pi) < 0
# The bracket in the third derivative changes sign exactly once:
# it decreases on the first half of (0, pi) and is negative on the second
first_half = np.linspace(1e-3, np.pi / 2, 1000)
second_half = np.linspace(np.pi / 2, np.pi, 1000)
bracket_first = 6 * np.cos(first_half) - first_half * np.sin(first_half)
bracket_second = 6 * np.cos(second_half) - second_half * np.sin(second_half)
assert bracket_first[0] > 0 and np.all(np.diff(bracket_first) < 0)
assert np.all(bracket_second < 0)

# Origin of the signs: integrals of the straight-segment sine
K, M, _ = fe_matrices(N)
n_show = 3
th3 = n_show * np.pi / N
nodal = np.sin(np.arange(N + 1) * th3)
gradient_ratio = nodal @ K @ nodal / ((n_show * np.pi / L)**2 * L / 2)
norm_ratio = nodal @ M @ nodal / (L / 2)
nodal_norm_ratio = h * (nodal @ nodal) / (L / 2)
assert abs((1 - gradient_ratio) / (th3**2 / 12) - 1) < 0.02
assert abs((1 - norm_ratio) / (th3**2 / 6) - 1) < 0.03
assert abs(nodal_norm_ratio - 1) < 1e-12
assert abs(gradient_ratio / norm_ratio - fe[2] / exact[2]) < 1e-10
assert abs(gradient_ratio / nodal_norm_ratio - fd[2] / exact[2]) < 1e-10

# With zero potential in the well, row-sum lumping turns FE into FD
inner = slice(1, N)
lumped = np.diag(M.sum(axis=1))[inner, inner]
lumped_levels = eigh(T * K[inner, inner], lumped, eigvals_only=True)
assert np.allclose(lumped_levels, fd, rtol=1e-10, atol=0)

# Leading coefficients, and fourth order of the mean, from diagonalization
refinement = []
for mesh in (10, 20, 40, 80):
    a = fe_levels(mesh)[2] - true_level(3)
    b = fd_levels(mesh)[2] - true_level(3)
    refinement.append((mesh, a, b, (a + b) / 2))
th80 = 3 * np.pi / 80
lead80 = true_level(3) * th80**2 / 12
assert abs(refinement[-1][1] / lead80 - 1) < 0.002
assert abs(refinement[-1][2] / lead80 + 1) < 0.002
mean_order_ratio = refinement[2][3] / refinement[3][3]
assert abs(mean_order_ratio - 16) < 0.15
assert abs(refinement[3][3] / (true_level(3) * th80**4 / 360) - 1) < 0.01

# Averaging consistent and lumped overlap matrices
K40, M40, _ = fe_matrices(40)
i40 = slice(1, 40)
M_average = (M40 + np.diag(M40.sum(axis=1))) / 2
averaged3 = eigh(T * K40[i40, i40], M_average[i40, i40], eigvals_only=True)[2]
averaged_error = averaged3 - true_level(3)
th40 = 3 * np.pi / 40
assert abs(averaged_error / (-true_level(3) * th40**4 / 240) - 1) < 0.02

# Smooth potentials: uniform field, and the electrons' own potential
sheet_density = 0.01          # per nm^2, equal to 1e12 per cm^2
permittivity = 12.0
charge_scale = sc.e / sc.epsilon_0 * 1e9 / permittivity * sheet_density / L
wave = 2 * np.pi / L


def field_potential(strength_MV_cm):
    return lambda x: 0.1 * strength_MV_cm * x


def charge_potential(x):
    return charge_scale * (x * (L - x) / 2 + (1 - np.cos(wave * x)) / wave**2)


xs, dx = np.linspace(0.5, 4.5, 9), 1e-3
second = (charge_potential(xs + dx) - 2 * charge_potential(xs)
          + charge_potential(xs - dx)) / dx**2
source = -charge_scale * L * (2 / L) * np.sin(np.pi * xs / L)**2
assert np.allclose(second, source, rtol=1e-4, atol=1e-7)
assert abs(charge_potential(0.0)) + abs(charge_potential(L)) < 1e-12

fine = 160
general_ratios = {}
for name, U in (("field 0.5 MV/cm", field_potential(0.5)),
                ("electron charge", charge_potential)):
    reference, curvature = sine_basis_levels(U)
    predicted = T * (L / fine)**2 / 12 * curvature[:3]
    fe_part = (fe_levels(fine, U)[:3] - reference[:3]) / predicted
    fd_part = (fd_levels(fine, U)[:3] - reference[:3]) / predicted
    assert np.all(abs(fe_part - 1) < 0.02)
    assert np.all(abs(fd_part + 1) < 0.02)
    general_ratios[name] = (fe_part[0], fd_part[0])

# Mesh that holds the third level within a chosen error
target = 1e-3
h_needed = np.sqrt(12 * target / (true_level(3) * (3 * np.pi / L)**2))
N_needed = int(np.ceil(L / h_needed))
fe_needed = fe_levels(N_needed)[2] - true_level(3)
fd_needed = fd_levels(N_needed)[2] - true_level(3)
assert 0 < fe_needed < target and -target < fd_needed < 0

# Sizes of neglected effects, with rough parameters
barrier, barrier_mass, alpha = 3.0, 0.5, 0.5


def finite_barrier_level(n):
    """Even levels n = 1, 3 with continuous psi and psi'/mass."""
    def mismatch(k):
        kappa = np.sqrt(barrier_mass * (barrier - T * k**2) / T0)
        return k * np.tan(k * L / 2) / mass - kappa / barrier_mass
    low = (n - 1) * np.pi / L + 1e-8
    high = n * np.pi / L - 1e-8
    return T * brentq(mismatch, low, high)**2


def nonparabolic(E):
    return (np.sqrt(1 + 4 * alpha * E) - 1) / (2 * alpha)


def spacing(U):
    E = sine_basis_levels(U)[0]
    return E[2] - E[0]


def population_ratio(E):
    return np.exp(-(E[2] - E[0]) / kT)


light_mass = 0.2
light_level = T0 / light_mass * (np.pi / L)**2
thicker_shift = T * (np.pi / (L + 0.1))**2 - true_level(1)
states = 2 * light_mass / (2 * np.pi * T0)
filling = sheet_density / (states * kT)

meV = 1e3
print(f"Width {L:.1f} nm, mass {mass:.1f} m0, N = {N}, h = {h:.3f} nm")
print(f"T = hbar^2/2m = {T:.6f} eV nm^2; kT at 300 K = {kT*meV:.2f} meV")
print("Levels in meV: n, true, FE, FD, FE error, FD error, E*theta^2/12")
for j in range(4):
    lead = exact[j] * theta[j]**2 / 12
    print(f" {j+1} {exact[j]*meV:.3f} {fe[j]*meV:.3f} {fd[j]*meV:.3f} "
          f"{(fe[j]-exact[j])*meV:+.4f} {(fd[j]-exact[j])*meV:+.4f} "
          f"{lead*meV:.4f}")
print(f"Top level n = {N-1}: FE/true = {fe[-1]/exact[-1]:.4f}, "
      f"FD/true = {fd[-1]/exact[-1]:.4f}")
print(f"n = 3: theta = {th3:.5f} rad, theta^2/12 = {th3**2/12:.6f}")
print(f"n = 3 segment sine: gradient ratio = {gradient_ratio:.6f}")
print(f"n = 3 segment sine: norm ratio = {norm_ratio:.6f}")
print(f"n = 3 nodal norm ratio = {nodal_norm_ratio:.6f}")
print("n = 3 refinement: N, FE error, FD error, error of mean (meV)")
for mesh, a, b, c in refinement:
    print(f" {mesh} {a*meV:+.5f} {b*meV:+.5f} {c*meV:+.6f}")
print(f"Mean-error ratio, N = 40 to 80: {mean_order_ratio:.3f}")
print(f"Averaged overlap, N = 40, n = 3: error {averaged_error*meV:+.6f} meV")
print(f"Smooth potentials, N = {fine}, n = 1: error/(T h^2 I/12),")
print(" where I is the integral of (psi'')^2")
for name, (a, b) in general_ratios.items():
    print(f" {name}: FE {a:+.5f}, FD {b:+.5f}")
print(f"For {target*meV:.1f} meV at n = 3: h <= {h_needed:.4f} nm, "
      f"N = {N_needed}")
print(f" errors there: FE {fe_needed*meV:+.4f}, FD {fd_needed*meV:+.4f} meV")
print("Population ratio exp[-(E3-E1)/kT] at N = 20:")
print(f" true {population_ratio(exact):.5f}, FE {population_ratio(fe):.5f}, "
      f"FD {population_ratio(fd):.5f}")
print("Neglected effects, rough parameters:")
print(f" barrier {barrier:.1f} eV, barrier mass {barrier_mass:.1f} m0")
for n in (1, 3):
    shift = finite_barrier_level(n) - true_level(n)
    print(f" penetration shift, n = {n}: {shift*meV:+.3f} meV")
print(f" isotropic nonparabolicity {alpha:.1f} per eV (too strong for Si heavy-mass axis)")
for n in (1, 3):
    shift = nonparabolic(true_level(n)) - true_level(n)
    print(f" nonparabolic shift, n = {n}: {shift*meV:+.3f} meV")
print(f" lowest level for mass {light_mass:.1f} m0: {light_level*meV:.2f} meV")
print(f" n = 1 shift for 0.1 nm thicker film: {thicker_shift*meV:+.3f} meV")
print(f" E3-E1, flat potential: {spacing(flat)*meV:.2f} meV")
for F in (0.1, 0.5):
    print(f" E3-E1, field {F:.1f} MV/cm: "
          f"{spacing(field_potential(F))*meV:.2f} meV "
          f"(drop across film {0.1*F*L*meV:.0f} meV)")
print(f" sheet density {sheet_density*1e14:.1e} cm^-2, "
      f"relative permittivity {permittivity:.0f}")
print(f" charge potential at centre: {charge_potential(L/2)*meV:.2f} meV")
print(f" E3-E1 with charge potential: {spacing(charge_potential)*meV:.2f} meV")
print(f" density/(2D density of states * kT), one subband: {filling:.3f}")
print("verified")
```

Printed output:

```
Width 5.0 nm, mass 0.9 m0, N = 20, h = 0.250 nm
T = hbar^2/2m = 0.042333 eV nm^2; kT at 300 K = 25.85 meV
Levels in meV: n, true, FE, FD, FE error, FD error, E*theta^2/12
 1 16.712 16.747 16.678 +0.0344 -0.0343 0.0344
 2 66.850 67.401 66.302 +0.5516 -0.5480 0.5498
 3 150.412 153.216 147.649 +2.8036 -2.7629 2.7835
 4 267.399 276.307 258.717 +8.9079 -8.6821 8.7971
Top level n = 19: FE/true = 1.3226, FD/true = 0.4463
n = 3: theta = 0.47124 rad, theta^2/12 = 0.018506
n = 3 segment sine: gradient ratio = 0.981631
n = 3 segment sine: norm ratio = 0.963669
n = 3 nodal norm ratio = 1.000000
n = 3 refinement: N, FE error, FD error, error of mean (meV)
 10 +11.42834 -10.80933 +0.309508
 20 +2.80357 -2.76293 +0.020321
 40 +0.69714 -0.69458 +0.001283
 80 +0.17405 -0.17389 +0.000080
Mean-error ratio, N = 40 to 80: 15.960
Averaged overlap, N = 40, n = 3: error -0.001936 meV
Smooth potentials, N = 160, n = 1: error/(T h^2 I/12),
 where I is the integral of (psi'')^2
 field 0.5 MV/cm: FE +0.99989, FD -1.00002
 electron charge: FE +1.00001, FD -0.99995
For 1.0 meV at n = 3: h <= 0.1498 nm, N = 34
 errors there: FE +0.9656, FD -0.9607 meV
Population ratio exp[-(E3-E1)/kT] at N = 20:
 true 0.00567, FE 0.00510, FD 0.00631
Neglected effects, rough parameters:
 barrier 3.0 eV, barrier mass 0.5 m0
 penetration shift, n = 1: -1.125 meV
 penetration shift, n = 3: -10.258 meV
 isotropic nonparabolicity 0.5 per eV (too strong for Si heavy-mass axis)
 nonparabolic shift, n = 1: -0.137 meV
 nonparabolic shift, n = 3: -9.875 meV
 lowest level for mass 0.2 m0: 75.21 meV
 n = 1 shift for 0.1 nm thicker film: -0.649 meV
 E3-E1, flat potential: 133.70 meV
 E3-E1, field 0.1 MV/cm: 135.58 meV (drop across film 50 meV)
 E3-E1, field 0.5 MV/cm: 171.28 meV (drop across film 250 meV)
 sheet density 1.0e+12 cm^-2, relative permittivity 12
 charge potential at centre: 13.24 meV
 E3-E1 with charge potential: 131.11 meV
 density/(2D density of states * kT), one subband: 0.231
verified
```
